# Film thickness at which confinement removes the bismuth band overlap: test program

```python
"""Loss of band overlap in a thin semimetal film.

Result under test: d_c = pi / sqrt(2 mu Delta) in atomic units.
d_c: critical thickness; Delta: bulk band overlap;
mu: reduced out-of-plane mass, 1/mu = 1/m_electron + 1/m_hole.
Hard walls and parabolic bands give this result. Separate calculations
size nonparabolicity, a soft surface, temperature and surface carriers.
Internal units: eV, nm, free-electron masses, unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

A = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9

# Stated model parameters
overlap = 0.038
mu = 0.01
# Rough typical values for bismuth
m_hole = 0.7
direct_gap = 0.014
fermi_energy = 0.027
barrier = 4.2
overlap_room = 0.100
bulk_density = 3e17       # cm^-3, electrons alone (holes are equally many), low temperature
surface_density = 1e13    # cm^-2, both surfaces together
m_electron = 1 / (1 / mu - 1 / m_hole)


def critical_thickness(mass, band_overlap):
    return np.pi / np.sqrt(2 * mass * band_overlap / hartree) * bohr_nm


def parabolic_gap(d):
    return A * np.pi**2 / (mu * d**2) - overlap


def hard_wall_level(mass, d, intervals=800):
    h = d / intervals
    diagonal = np.full(intervals - 1, 2 * A / (mass * h**2))
    off = np.full(intervals - 2, -A / (mass * h**2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def numerical_gap(d, me, mh):
    return hard_wall_level(me, d) + hard_wall_level(mh, d) - overlap


d_c = critical_thickness(mu, overlap)

# Transition from diagonalized wells, for two different mass divisions
for me, mh in ((m_electron, m_hole), (2 * mu, 2 * mu)):
    d_numeric = brentq(lambda d: numerical_gap(d, me, mh), 5, 100)
    assert abs(d_numeric / d_c - 1) < 1e-5
    if me == m_electron:
        d_diagonalized = d_numeric
assert abs(d_c / 30 - 1) < 0.1

# Slope of the gap at the transition
step = 0.05
slope_numeric = (numerical_gap(d_c + step, m_electron, m_hole)
                 - numerical_gap(d_c - step, m_electron, m_hole)) / (2 * step)
slope = -2 * overlap / d_c
assert abs(slope_numeric / slope - 1) < 1e-4

for d in (20.0, 30.0, 40.0):
    assert abs(numerical_gap(d, m_electron, m_hole) - parabolic_gap(d)) < 1e-6

# Tilted ellipsoid: illustrative inverse-mass tensor in the yz plane
W_yy, W_yz, W_zz = 10.0, 20.0, 1 / m_electron
mass_tensor = np.linalg.inv(np.array([[W_yy, W_yz], [W_yz, W_zz]]))


def tilted_level(ky, d, intervals=200):
    h = d / intervals
    n = intervals - 1
    upper = -A * W_zz / h**2 - 1j * A * W_yz * ky / h
    H = np.diag(np.full(n, 2 * A * W_zz / h**2 + A * W_yy * ky**2))
    H = H.astype(complex)
    H += np.diag(np.full(n - 1, upper), 1)
    H += np.diag(np.full(n - 1, np.conj(upper)), -1)
    return np.linalg.eigvalsh(H)[0]


tilted_zero = tilted_level(0.0, d_c)
assert abs(tilted_zero / (A * W_zz * (np.pi / d_c)**2) - 1) < 1e-4
for ky in (-0.1, 0.1):
    expected_rise = A * (W_yy - W_yz**2 / W_zz) * ky**2
    assert abs(tilted_level(ky, d_c) - tilted_zero - expected_rise) < 1e-6


# Nonparabolic electrons, parabolic holes
def two_band_level(edge_mass, d):
    parabolic = A * (np.pi / d)**2 / edge_mass
    return (-direct_gap + np.sqrt(direct_gap**2
            + 4 * direct_gap * parabolic)) / 2


def two_band_gap(edge_mass, d):
    return (two_band_level(edge_mass, d)
            + A * (np.pi / d)**2 / m_hole - overlap)


edge_from_fermi = m_electron / (1 + 2 * fermi_energy / direct_gap)
d_edge = brentq(lambda d: two_band_gap(m_electron, d), 3, 150)
d_fermi = brentq(lambda d: two_band_gap(edge_from_fermi, d), 3, 150)


def staggered_two_band(edge_mass, d, intervals=300):
    """Conduction component is zero at both walls."""
    h = d / intervals
    velocity = np.sqrt(A * direct_gap / edge_mass)  # hbar v, eV nm
    D = np.zeros((intervals - 1, intervals))
    rows = np.arange(intervals - 1)
    D[rows, rows] = -1 / h
    D[rows, rows + 1] = 1 / h
    H = np.block([
        [direct_gap / 2 * np.eye(intervals - 1), velocity * D],
        [velocity * D.T, -direct_gap / 2 * np.eye(intervals)]])
    return np.linalg.eigvalsh(H)


for edge_mass, d in ((m_electron, d_edge), (edge_from_fermi, d_fermi)):
    levels = staggered_two_band(edge_mass, d)
    lowest = levels[levels > 0][0] - direct_gap / 2
    assert abs(lowest / two_band_level(edge_mass, d) - 1) < 1e-4
    # The valence component also has one unconfined, uniform mode
    assert np.min(np.abs(levels + direct_gap / 2)) < 1e-9


# Mass at the Fermi level from the slope of the two-band energy
def two_band_energy(k):
    coupling = np.sqrt(A * direct_gap / edge_from_fermi) * k
    H = np.array([[direct_gap / 2, coupling],
                  [coupling, -direct_gap / 2]])
    return np.linalg.eigvalsh(H)[1] - direct_gap / 2


k_fermi = brentq(lambda k: two_band_energy(k) - fermi_energy, 1e-5, 1)
dk = 1e-5
energy_slope = (two_band_energy(k_fermi + dk)
                - two_band_energy(k_fermi - dk)) / (2 * dk)
assert abs(2 * A * k_fermi / energy_slope / m_electron - 1) < 1e-5


# Finite surface barrier, free-electron mass outside
def soft_wall_level(mass, d):
    hard = A * (np.pi / d)**2 / mass

    def mismatch(E):
        k = np.sqrt(mass * E / A)
        kappa = np.sqrt((barrier - E) / A)
        return k / mass * np.sin(k * d / 2) - kappa * np.cos(k * d / 2)

    return brentq(mismatch, 1e-12, min(hard, barrier * (1 - 1e-10)))


def soft_wall_grid(mass, d, intervals=2000, padding=300):
    h = d / intervals
    count = intervals + 2 * padding + 1
    inverse_mass = np.ones(count + 1)
    inverse_mass[padding + 1:padding + intervals + 1] = 1 / mass
    potential = np.full(count, barrier)
    potential[padding + 1:padding + intervals] = 0
    potential[[padding, padding + intervals]] = barrier / 2
    diagonal = A * (inverse_mass[:-1] + inverse_mass[1:]) / h**2 + potential
    off = -A * inverse_mass[1:-1] / h**2
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


d_soft = brentq(lambda d: soft_wall_level(m_electron, d)
                + soft_wall_level(m_hole, d) - overlap, 5, 100)
for mass in (m_electron, m_hole):
    # Tolerance covers the grid error in the short decay outside the film
    assert abs(soft_wall_grid(mass, d_soft)
               / soft_wall_level(mass, d_soft) - 1) < 1e-3

# Temperature and surface carriers. Only the overlap and kT change here:
# the low-temperature mass and parabolic bands are kept, so the 300 K
# thicknesses are rough; shifts this large are far outside the parabolic range.
thermal_room = const.k * 300 / const.e
d_room = critical_thickness(mu, overlap_room)
d_switch = critical_thickness(mu, overlap_room + 10 * thermal_room)
for d, target in ((d_room, 0.0), (d_switch, 10 * thermal_room)):
    room_gap = (hard_wall_level(m_electron, d)
                + hard_wall_level(m_hole, d) - overlap_room)
    assert abs(room_gap - target) < 1e-5
temperature_30 = parabolic_gap(30.0) * const.e / const.k
interior_density = bulk_density * d_c * 1e-7

print(f"Overlap: {overlap*1e3:.1f} meV")
print(f"Reduced mass: {mu:.4f} m_e")
print(f"hbar^2/(2 m_e): {A:.5f} eV nm^2")
print(f"Overlap in atomic units: {overlap/hartree:.6f} hartree")
print(f"Critical thickness: {d_c:.2f} nm")
print(f"Same thickness: {d_c*10:.1f} angstrom")
print(f"Same thickness: {d_c/bohr_nm:.1f} bohr")
print(f"From diagonalization: {d_diagonalized:.2f} nm")
print(f"Rough hole mass: {m_hole:.2f} m_e")
print(f"Implied electron mass: {m_electron:.5f} m_e")
print(f"Electron shift at d_c: {A*(np.pi/d_c)**2/m_electron*1e3:.2f} meV")
print(f"Hole shift at d_c: {A*(np.pi/d_c)**2/m_hole*1e3:.2f} meV")
for d in (20.0, 30.0, 40.0):
    print(f"Parabolic gap at {d:.0f} nm: {parabolic_gap(d)*1e3:.2f} meV")
print(f"Gap slope at d_c: {slope*1e3:.2f} meV/nm")
for trial_mass in (0.005, 0.02):
    trial_d = critical_thickness(trial_mass, overlap)
    print(f"d_c for reduced mass {trial_mass:.3f} m_e: {trial_d:.1f} nm")
print(f"Tilt example, W_yy: {W_yy:.1f} 1/m_e")
print(f"Tilt example, W_yz: {W_yz:.1f} 1/m_e")
print(f"Tilt example, W_zz: {W_zz:.2f} 1/m_e")
print(f"Tilt example, confinement mass: {1/W_zz:.4f} m_e")
print(f"Tilt example, tensor element M_zz: {mass_tensor[1,1]:.4f} m_e")
print(f"Rough direct gap at L: {direct_gap*1e3:.1f} meV")
print(f"d_c, electron mass at band edge: {d_edge:.1f} nm")
print(f"Rough electron Fermi energy: {fermi_energy*1e3:.1f} meV")
print(f"Edge mass if mass is at Fermi level: {edge_from_fermi:.5f} m_e")
print(f"d_c, electron mass at Fermi level: {d_fermi:.1f} nm")
print(f"Two-band gap at 20 nm, edge mass: "
      f"{two_band_gap(m_electron, 20.0)*1e3:.1f} meV")
print(f"Rough surface barrier: {barrier:.1f} eV")
print(f"d_c with soft surface: {d_soft:.1f} nm")
print(f"Thermal energy at 300 K: {thermal_room*1e3:.2f} meV")
print(f"30 nm gap as a temperature: {temperature_30:.0f} K")
print(f"Rough overlap at 300 K: {overlap_room*1e3:.0f} meV")
print(f"d_c with 300 K overlap: {d_room:.1f} nm")
print(f"Thickness for gap 10 kT at 300 K: {d_switch:.1f} nm")
print(f"Rough bulk electron density: {bulk_density:.1e} cm^-3")
print(f"Bulk electron density times d_c: {interior_density:.1e} cm^-2")
print(f"Rough surface carriers: {surface_density:.1e} cm^-2")
print(f"Surface carriers relative to electrons alone in a film at bulk density: {surface_density/interior_density:.0f}")
print("verified")
```

Output:

```
Overlap: 38.0 meV
Reduced mass: 0.0100 m_e
hbar^2/(2 m_e): 0.03810 eV nm^2
Overlap in atomic units: 0.001396 hartree
Critical thickness: 31.46 nm
Same thickness: 314.6 angstrom
Same thickness: 594.5 bohr
From diagonalization: 31.46 nm
Rough hole mass: 0.70 m_e
Implied electron mass: 0.01014 m_e
Electron shift at d_c: 37.46 meV
Hole shift at d_c: 0.54 meV
Parabolic gap at 20 nm: 56.01 meV
Parabolic gap at 30 nm: 3.78 meV
Parabolic gap at 40 nm: -14.50 meV
Gap slope at d_c: -2.42 meV/nm
d_c for reduced mass 0.005 m_e: 44.5 nm
d_c for reduced mass 0.020 m_e: 22.2 nm
Tilt example, W_yy: 10.0 1/m_e
Tilt example, W_yz: 20.0 1/m_e
Tilt example, W_zz: 98.57 1/m_e
Tilt example, confinement mass: 0.0101 m_e
Tilt example, tensor element M_zz: 0.0171 m_e
Rough direct gap at L: 14.0 meV
d_c, electron mass at band edge: 16.9 nm
Rough electron Fermi energy: 27.0 meV
Edge mass if mass is at Fermi level: 0.00209 m_e
d_c, electron mass at Fermi level: 36.1 nm
Two-band gap at 20 nm, edge mass: -7.0 meV
Rough surface barrier: 4.2 eV
d_c with soft surface: 16.8 nm
Thermal energy at 300 K: 25.85 meV
30 nm gap as a temperature: 44 K
Rough overlap at 300 K: 100 meV
d_c with 300 K overlap: 19.4 nm
Thickness for gap 10 kT at 300 K: 10.2 nm
Rough bulk electron density: 3.0e+17 cm^-3
Bulk electron density times d_c: 9.4e+11 cm^-2
Rough surface carriers: 1.0e+13 cm^-2
Surface carriers relative to electrons alone in a film at bulk density: 11
verified
```
